# Ground-state Hamiltonian and absent linear Stark shift of the silicon-vacancy centre: a program that tests the result

```python
"""Ground state of the negative silicon-vacancy centre (D3d, one e_g hole).
Result under test, on orbital (x) spin space:
  H = -lam Lz Sz + Ux tau_z + Uy tau_x + f muB Lz Bz + gs muB S.B
with no term linear in a uniform electric field.
Lz = tau_y in the real orbital basis (e_x, e_y), eigenvalues +1 and -1.
lam: spin-orbit splitting; U: residual static E_g strain/distortion term;
f = p*gL: orbital Zeeman factor; p, q: vibronic reduction factors of Lz
and of (tau_z, tau_x).  The zero-field splitting is sqrt(lam^2 + 4 U^2).
A six-orbital model of the carbon dangling bonds supplies the symmetry
matrices and an illustrative size for the quadratic Stark effect."""
import numpy as np
from scipy import constants as const
from scipy.spatial.transform import Rotation

GHZ_PER_EV = const.e / const.h / 1e9
GHZ_PER_MEV = GHZ_PER_EV / 1e3
MUB = const.physical_constants["Bohr magneton"][0] / const.h / 1e9
GS = abs(const.physical_constants["electron g factor"][0])
pauli = [np.eye(2, dtype=complex), np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]), np.diag([1, -1]).astype(complex)]

# ---------------- inputs: rough or chosen values ----------------
lam, ux, uy = 47.0, 3.0, 4.0            # GHz
omega, e_jt, warp = 80.0, 40.0, 0.05    # meV, meV, dimensionless
g_orb, b_field = 0.35, 0.2              # dimensionless, tesla
field_mvcm, eps_r = 0.1, 5.7            # MV/cm, dielectric constant
a_lat = 0.357                           # nm
t_in, t_cross = -1.0, -0.85             # eV, hoppings
odd_offset = 0.010                      # eV, inversion-breaking offset
u_abs = np.hypot(ux, uy)

# ---------------- six dangling orbitals around the Si atom ----------------
bond = a_lat * np.sqrt(3) / 4
rho, height = bond * np.sqrt(8) / 3, 5 * bond / 6
phi = np.array([0, 2, 4]) * np.pi / 3
upper = np.column_stack([rho*np.cos(phi), rho*np.sin(phi), np.full(3, height)])
sites = np.vstack([upper, -upper])
ring = np.ones((3, 3)) - np.eye(3)
site_h = np.block([[t_in*ring, t_cross*ring], [t_cross*ring, t_in*ring]])


def normalised(columns):
    return columns / np.linalg.norm(columns, axis=0)


eg = normalised(sites[:, :2] * sites[:, 2:3])
eu = normalised(sites[:, :2])
a2u = normalised(sites[:, 2:3])
a1g = normalised(np.ones((6, 1)))
energy = {}
for name, vec in (("eg", eg), ("eu", eu), ("a2u", a2u), ("a1g", a1g)):
    energy[name] = vec[:, 0] @ site_h @ vec[:, 0]
    assert np.allclose(site_h @ vec, energy[name] * vec, atol=1e-12)
gap_e = energy["eg"] - energy["eu"]
gap_a = energy["eg"] - energy["a2u"]
assert energy["eg"] > energy["eu"] > energy["a2u"] > energy["a1g"]

# ---------------- group theory: explicit sums over the group ----------------
labels = [(a, b) for a in range(4) for b in range(4)]
ops = [np.kron(pauli[a], pauli[b]) for a, b in labels]
time_parity = [(-1 if a == 2 else 1) * (-1 if b else 1) for a, b in labels]
t_even = [i for i, t in enumerate(time_parity) if t == 1]
t_odd = [i for i, t in enumerate(time_parity) if t == -1]
assert len(t_even) == 6 and len(t_odd) == 10


def group_element(matrix):
    """3x3 point operation and its action on the 16 operators."""
    moved = sites @ matrix.T
    dist = np.linalg.norm(sites[:, None] - moved[None], axis=2)
    perm = (dist < 1e-9).astype(float)
    assert np.all(perm.sum(axis=0) == 1)
    orbital = eg.T @ perm @ eg
    proper = matrix * np.linalg.det(matrix)
    x, y, z, w = Rotation.from_matrix(proper).as_quat()
    spin = w*pauli[0] - 1j*(x*pauli[1] + y*pauli[2] + z*pauli[3])
    u = np.kron(orbital, spin)
    assert np.allclose(u @ u.conj().T, np.eye(4))
    act = [[np.trace(oi @ u @ oj @ u.conj().T).real / 4 for oj in ops]
           for oi in ops]
    return matrix, np.array(act)


c, s = np.cos(2*np.pi/3), np.sin(2*np.pi/3)
c3 = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])
mirror = np.diag([1.0, -1.0, 1.0])
c3v = [group_element(np.linalg.matrix_power(c3, k)
                     @ np.linalg.matrix_power(mirror, m))
       for k in range(3) for m in range(2)]
d3d = c3v + [group_element(-r) for r, _ in c3v]


def scalar(r):
    return 1.0


def polar(r):
    return np.trace(r)


def axial(r):
    return np.linalg.det(r) * np.trace(r)


def sym_tensor(r):
    return (np.trace(r)**2 + np.trace(r @ r)) / 2


def count(group, index, character):
    total = np.mean([np.trace(act[np.ix_(index, index)]) * character(r)
                     for r, act in group])
    assert abs(total - round(total)) < 1e-9
    return int(round(total))


n_static = count(d3d, t_even, scalar)
n_mag = count(d3d, t_odd, axial)
n_mag_orb = count(d3d, [labels.index((2, 0))], axial)
n_el = count(d3d, t_even, polar)
n_el_c3v = count(c3v, t_even, polar)
spin_free = [labels.index(ab) for ab in ((0, 0), (1, 0), (3, 0))]
n_strain = count(d3d, spin_free, sym_tensor)
assert (n_static, n_mag, n_mag_orb, n_el, n_el_c3v, n_strain) == (2, 6, 1, 0, 4, 4)
average = np.mean([act for _, act in d3d], axis=0)
for ab, kept in (((0, 0), 1), ((2, 3), 1), ((1, 0), 0), ((3, 0), 0)):
    unit = np.eye(16)[labels.index(ab)]
    assert np.allclose(average @ unit, kept * unit, atol=1e-12)

# Three electrons in the shell: sum(l s) must equal -(sum l)(sum s).
shell = [(m, spin) for m in (1, -1) for spin in (0.5, -0.5)]
for hole in shell:
    occupied = [orb for orb in shell if orb != hole]
    one_body = sum(m * spin for m, spin in occupied)
    total_l = sum(m for m, _ in occupied)
    total_s = sum(spin for _, spin in occupied)
    assert np.isclose(one_body, -total_l * total_s)

# ---------------- dynamic Jahn-Teller problem, Cartesian Fock basis ---------


def vibronic(k, g, cutoff):
    """Hamiltonian in units of the phonon energy; g is quadratic coupling."""
    n = cutoff + 3
    low = np.diag(np.sqrt(np.arange(1, n)), 1)
    q1 = (low + low.T) / np.sqrt(2)
    one = np.eye(n)
    nx, ny = np.divmod(np.arange(n*n), n)
    keep = np.flatnonzero(nx + ny <= cutoff)
    pick = np.ix_(keep, keep)
    qx, qy = np.kron(q1, one)[pick], np.kron(one, q1)[pick]
    diff = (np.kron(q1 @ q1, one) - np.kron(one, q1 @ q1))[pick]
    cross = np.kron(q1, q1)[pick]
    h = np.kron(pauli[0], np.diag(nx[keep] + ny[keep] + 1.0))
    h = h + np.kron(pauli[3], k*qx + g*diff/2)
    return h + np.kron(pauli[1], k*qy - g*cross)


def on_vibrations(orbital, dim):
    return np.kron(orbital, np.eye(dim // 2))


def reduction(h):
    val, vec = np.linalg.eigh(h)
    assert abs(val[1] - val[0]) < 1e-8
    pair = vec[:, :2]
    factors = []
    for orbital in (pauli[2], pauli[3]):
        block = pair.conj().T @ on_vibrations(orbital, len(h)) @ pair
        factors.append(np.linalg.eigvalsh(block)[-1])
    return factors[0], factors[1], val[2] - val[0]


k_jt = np.sqrt(2 * e_jt / omega)
h_vib = vibronic(k_jt, 0.0, 18)
p_red, q_red, vib_gap = reduction(h_vib)
p_check = reduction(vibronic(k_jt, 0.0, 14))[0]
assert abs(p_red - p_check) < 1e-6
assert abs(q_red - (1 + p_red) / 2) < 1e-8
k2_weak = 0.001
p_weak = reduction(vibronic(np.sqrt(k2_weak), 0.0, 6))[0]
assert abs(p_weak - (1 - 2*k2_weak)) < 1e-5
p_warp, q_warp, gap_warp = reduction(vibronic(k_jt, warp, 18))

radius = np.linspace(0, 4, 40001)
sheet_min = []
for angle in (0, np.pi/3):
    cz = k_jt*radius*np.cos(angle) + warp*radius**2*np.cos(2*angle)/2
    cx = k_jt*radius*np.sin(angle) - warp*radius**2*np.sin(2*angle)/2
    sheet_min.append(omega * np.min(radius**2/2 - np.hypot(cz, cx)))
barrier = sheet_min[1] - sheet_min[0]
assert np.isclose(barrier, 2*warp*e_jt/(1 - warp**2), rtol=1e-5)

# Bare constants put into the full vibronic problem must return the splitting.
lam0, ux0, uy0 = lam/p_red, ux/q_red, uy/q_red
delta = np.sqrt(lam**2 + 4*u_abs**2)
bare = (-lam0/2*pauli[2] + ux0*pauli[3] + uy0*pauli[1]) / GHZ_PER_MEV
full = np.linalg.eigvalsh(omega*h_vib + on_vibrations(bare, len(h_vib)))
delta_full = (full[1] - full[0]) * GHZ_PER_MEV
assert np.isclose(delta_full, delta, rtol=1e-3)

# ---------------- four-level Hamiltonian in a magnetic field ----------------
f_orb = p_red * g_orb


def ground_h(b, sx=ux, sy=uy):
    h = -lam/2*np.kron(pauli[2], pauli[3])
    h = h + np.kron(sx*pauli[3] + sy*pauli[1], pauli[0])
    h = h + f_orb*MUB*b[2]*np.kron(pauli[2], pauli[0])
    for i in range(3):
        h = h + GS*MUB*b[i]/2*np.kron(pauli[0], pauli[i+1])
    return h


levels = np.linalg.eigvalsh(ground_h([0, 0, b_field]))
formula = [GS*MUB*b_field*sz + sign*np.hypot(f_orb*MUB*b_field - lam*sz, u_abs)
           for sz in (0.5, -0.5) for sign in (1, -1)]
assert np.allclose(levels, sorted(formula), atol=1e-10)
zero = np.linalg.eigvalsh(ground_h([0, 0, 0]))
assert np.allclose(zero, [-delta/2]*2 + [delta/2]*2)
b_small = 1e-3
lev_z = np.linalg.eigvalsh(ground_h([0, 0, b_small]))
lev_x = np.linalg.eigvalsh(ground_h([b_small, 0, 0]))
lev_x0 = np.linalg.eigvalsh(ground_h([b_small, 0, 0], 0, 0))
g_low = (lev_z[1] - lev_z[0]) / (MUB*b_small)
g_high = (lev_z[3] - lev_z[2]) / (MUB*b_small)
g_perp = (lev_x[1] - lev_x[0]) / (MUB*b_small)
assert np.isclose(g_low, GS + 2*f_orb*lam/delta, atol=1e-5)
assert np.isclose(g_high, GS - 2*f_orb*lam/delta, atol=1e-5)
assert np.isclose(g_perp, 2*GS*u_abs/delta, atol=1e-5)
assert (lev_x0[1] - lev_x0[0]) / (MUB*b_small) < 1e-6

# ---------------- electric field: diagonalize the six-orbital model ---------
field = field_mvcm * 0.1                # V/nm


def top_pair(vector, extra=0):
    """The two e_g-derived levels, eV; electron potential energy is +e F.r."""
    return np.linalg.eigvalsh(site_h + np.diag(sites @ vector) + extra)[-2:]


for axis in range(3):
    assert np.allclose(eg.T @ np.diag(sites[:, axis]) @ eg, 0, atol=1e-14)
    assert np.linalg.norm(eg.T @ np.diag(sites[:, axis]) @ eu) > 0.01
z_hat, x_hat = np.array([0, 0, 1.0]), np.array([1.0, 0, 0])
shift_z = top_pair(field*z_hat) - energy["eg"]
exact_z = np.hypot(gap_e/2, field*height) - gap_e/2
assert np.allclose(shift_z, exact_z, rtol=1e-6, atol=1e-13)
shift_x = top_pair(field*x_hat) - energy["eg"]
v2 = (field*rho/2)**2
assert np.isclose(np.mean(shift_x), v2*(1/gap_e + 1/gap_a), rtol=1e-4)
stark_u = (shift_x[1] - shift_x[0]) / 2
assert np.isclose(stark_u, v2/gap_a, rtol=1e-4)
double_x = np.diff(top_pair(2*field*x_hat))[0] / np.diff(top_pair(field*x_hat))[0]
assert abs(double_x - 4) < 1e-3

# Arbitrary inversion-even strain and magnetic terms leave no linear shift.
rng = np.random.default_rng(7)
blocks = []
for _ in range(2):
    raw = rng.normal(size=(3, 3)) + 1j*rng.normal(size=(3, 3))
    blocks.append(0.03 * (raw + raw.conj().T))
even_part = np.block([[blocks[0], blocks[1]], [blocks[1], blocks[0]]])
tilted = field * np.array([0.5, -0.3, 0.8])
assert np.diff(top_pair(0*tilted, even_part))[0] > 1e-3
assert np.allclose(top_pair(tilted, even_part), top_pair(-tilted, even_part),
                   atol=1e-12)
odd_part = np.diag([odd_offset]*3 + [-odd_offset]*3)
step = 1e-4
slope = (top_pair(step*z_hat, odd_part)[1]
         - top_pair(-step*z_hat, odd_part)[1]) / (2*step)
assert np.isclose(slope, height*odd_offset/np.hypot(gap_e/2, odd_offset), rtol=1e-5)
assert slope > 1e-4

# ---------------- sizes of neglected effects ----------------
local_factor = (eps_r + 2) / 3


def upper_population(temperature):
    kt = const.k * temperature / const.h / 1e9
    return 1 / (1 + np.exp(delta / kt))


g_shift = lam0 / GHZ_PER_EV / (energy["eg"] - energy["a1g"])

print(f"Invariants: static {n_static}, linear in B {n_mag}")
print(f"Orbital-only invariants linear in B: {n_mag_orb}")
print(f"Spin-free invariants linear in strain: {n_strain}")
print(f"Invariants linear in electric field, D3d: {n_el}")
print(f"Same with inversion removed, C3v: {n_el_c3v}")
print(f"Input lambda = {lam:.1f} GHz, Ux = {ux:.1f} GHz, Uy = {uy:.1f} GHz")
print(f"Static term |U| = {u_abs:.2f} GHz")
print(f"Input phonon energy = {omega:.1f} meV, E_JT = {e_jt:.1f} meV")
print(f"Linear coupling k = {k_jt:.4f}")
print(f"Reduction factor p = {p_red:.4f}, q = {q_red:.4f}")
print(f"Weak-coupling check, k^2 = {k2_weak}: p = {p_weak:.6f}")
print(f"Bare spin-orbit constant = {lam0:.1f} GHz")
print(f"Bare static term = {u_abs/q_red:.3f} GHz")
print(f"Zero-field splitting, formula = {delta:.3f} GHz")
print(f"Zero-field splitting, full vibronic = {delta_full:.3f} GHz")
print(f"Zero-field splitting = {delta/GHZ_PER_MEV*1e3:.1f} micro-eV")
print(f"Bare orbital factor gL = {g_orb:.2f}, f = p gL = {f_orb:.4f}")
print(f"Bohr magneton / h = {MUB:.4f} GHz/T, gs = {GS:.5f}")
print(f"g parallel: lower {g_low:.4f}, upper {g_high:.4f}")
print(f"g perpendicular, lower doublet = {g_perp:.4f}")
print(f"Axial field B = {b_field:.2f} T")
print("Levels at this B (GHz): " + ", ".join(f"{x:.3f}" for x in levels))
print(f"Lattice constant = {a_lat:.3f} nm, bond = {bond:.4f} nm")
print(f"Carbon sites: radius {rho:.4f} nm, height {height:.4f} nm")
print(f"Hoppings: in trio {t_in:.2f} eV, across {t_cross:.2f} eV")
print(f"Gap eg-eu = {gap_e:.2f} eV, eg-a2u = {gap_a:.2f} eV")
print(f"Electric field = {field_mvcm:.2f} MV/cm = {field:.3f} V/nm")
print(f"Axial field: hole shift = {-shift_z[0]*GHZ_PER_EV*1e3:.1f} MHz")
print(f"Transverse: mean hole shift = {-np.mean(shift_x)*GHZ_PER_EV*1e3:.1f} MHz")
print(f"Transverse: strain-like term = {stark_u*GHZ_PER_EV*1e3:.1f} MHz")
print(f"Splitting ratio on doubling the field = {double_x:.5f}")
print(f"Dielectric constant = {eps_r:.1f}, local-field factor = {local_factor:.3f}")
print(f"Local-field enhancement of quadratic shift = {local_factor**2:.2f}")
print(f"Odd site offset = {odd_offset*1e3:.1f} meV")
print(f"Linear slope it causes = {slope*0.1*GHZ_PER_EV:.2f} GHz per MV/cm")
print(f"Built-in dipole = {slope:.6f} e nm")
print(f"First vibronic gap = {vib_gap*omega:.2f} meV")
print(f"Warping g = {warp:.2f}: barrier = {barrier:.2f} meV")
print(f"With warping: p = {p_warp:.4f}, q = {q_warp:.4f}")
print(f"With warping: first vibronic gap = {gap_warp*omega:.2f} meV")
print(f"Upper-doublet population at 4 K = {upper_population(4.0):.4f}")
print(f"Upper-doublet population at 0.1 K = {upper_population(0.1):.2e}")
print(f"Spin-orbit g-shift scale, electronic mixing only = {g_shift:.2e}")
print("success")
```

It prints:

```
Invariants: static 2, linear in B 6
Orbital-only invariants linear in B: 1
Spin-free invariants linear in strain: 4
Invariants linear in electric field, D3d: 0
Same with inversion removed, C3v: 4
Input lambda = 47.0 GHz, Ux = 3.0 GHz, Uy = 4.0 GHz
Static term |U| = 5.00 GHz
Input phonon energy = 80.0 meV, E_JT = 40.0 meV
Linear coupling k = 1.0000
Reduction factor p = 0.2970, q = 0.6485
Weak-coupling check, k^2 = 0.001: p = 0.998004
Bare spin-orbit constant = 158.2 GHz
Bare static term = 7.710 GHz
Zero-field splitting, formula = 48.052 GHz
Zero-field splitting, full vibronic = 48.052 GHz
Zero-field splitting = 198.7 micro-eV
Bare orbital factor gL = 0.35, f = p gL = 0.1040
Bohr magneton / h = 13.9962 GHz/T, gs = 2.00232
g parallel: lower 2.2057, upper 1.7990
g perpendicular, lower doublet = 0.4167
Axial field B = 0.20 T
Levels at this B (GHz): -27.113, -20.939, 21.508, 26.544
Lattice constant = 0.357 nm, bond = 0.1546 nm
Carbon sites: radius 0.1457 nm, height 0.1288 nm
Hoppings: in trio -1.00 eV, across -0.85 eV
Gap eg-eu = 1.70 eV, eg-a2u = 2.15 eV
Electric field = 0.10 MV/cm = 0.010 V/nm
Axial field: hole shift = -236.0 MHz
Transverse: mean hole shift = -135.3 MHz
Transverse: strain-like term = 59.7 MHz
Splitting ratio on doubling the field = 3.99999
Dielectric constant = 5.7, local-field factor = 2.567
Local-field enhancement of quadratic shift = 6.59
Odd site offset = 10.0 meV
Linear slope it causes = 36.64 GHz per MV/cm
Built-in dipole = 0.001515 e nm
First vibronic gap = 48.87 meV
Warping g = 0.05: barrier = 4.01 meV
With warping: p = 0.2954, q = 0.6477
With warping: first vibronic gap = 44.93 meV
Upper-doublet population at 4 K = 0.3597
Upper-doublet population at 0.1 K = 9.65e-11
Spin-orbit g-shift scale, electronic mixing only = 1.18e-04
success
```
